Chemical hardness matrix: frozen-orbital and relaxation terms, derived two ways

Consider a Kohn-Sham system with real orbitals ψ_k, eigenvalues ε_k and continuous occupations f_k, the orbitals being self-consistent for every f. The chemical hardness matrix is defined here as half the occupation derivative of an eigenvalue, and it splits into three terms (atomic units):

H_ij = ½ ∂²E/∂f_i∂f_j = ½ ∂ε_i/∂f_j = H^H_ij + H^xc_ij + H^rel_ij

H^H_ij = ½ ∫∫ n_i(r) n_j(r')/|r − r'| d³r d³r'

H^xc_ij = ½ ∫ n_i f_xc n_j d³r

H^rel_ij = ½ ⟨n_i|K χ K|n_j⟩, with χ = (1 − χ0 K)⁻¹ χ0

Here n_i = ψ_i², K(r,r') = 1/|r − r'| + f_xc(r) δ(r − r'), ⟨a|K|b⟩ = ∫∫ a K b, and

χ0(r,r') = Σ_{k<l} 2 (f_k − f_l)/(ε_k − ε_l) φ_kl(r) φ_kl(r'), φ_kl = ψ_k ψ_l.

The factor ½ is a convention. The first two terms are the curvature with frozen orbitals; the third is what self-consistency adds. H is symmetric, and H^rel is negative semidefinite when the reference state is a minimum with respect to orbital rotations.

The setting is the nonrelativistic, spin-unpolarized local density approximation (LDA), f_k counting both spins:

E = Σ_k f_k ⟨ψ_k|h|ψ_k⟩ + E_H[n] + E_xc[n + n_c], n = Σ_k f_k n_k.

The operator h is the kinetic energy plus an ionic potential, local or nonlocal, and n_c is a fixed core density that may be zero. Neither depends on f. The Hamiltonian is Ĥ = h + V with V = δ(E_H + E_xc)/δn, so that δV/δn = K, and f_xc = dv_xc/dn is taken at n + n_c.

**First derivation: differentiate the eigenvalue**

E depends on f_i explicitly and through the orbitals. Since δE/δψ_k = 2 f_k Ĥψ_k = 2 f_k ε_k ψ_k,

∂E/∂f_i = ⟨ψ_i|h|ψ_i⟩ + ∫ V n_i + Σ_k 2 f_k ε_k ⟨ψ_k|∂ψ_k/∂f_i⟩.

The first two terms add to ε_i. The last vanishes because ⟨ψ_k|ψ_k⟩ = 1 for every f gives ⟨ψ_k|∂ψ_k⟩ = 0. This is Janak's theorem, ∂E/∂f_i = ε_i. A second derivative gives ∂ε_i/∂f_j = ∂²E/∂f_i∂f_j, symmetric wherever E has continuous second derivatives, and

ΔE = Σ_i ε_i Δf_i + Σ_ij H_ij Δf_i Δf_j + O(Δf³).

The convention removes the ½ from the quadratic term.

Differentiate ε_i = ⟨ψ_i|Ĥ|ψ_i⟩. The orbital terms give 2ε_i⟨ψ_i|∂ψ_i⟩ = 0 again, and h does not depend on f. With ṅ_j = ∂n/∂f_j and V̇_j = K ṅ_j,

∂ε_i/∂f_j = ∫ n_i V̇_j = ⟨n_i|K|ṅ_j⟩.

The density derivative is

ṅ_j = n_j + Σ_k 2 f_k ψ_k ψ̇_k.

To find ψ̇_k, differentiate (Ĥ − ε_k)ψ_k = 0 and project on ψ_l with l ≠ k. This gives (ε_l − ε_k)⟨ψ_l|ψ̇_k⟩ + ⟨ψ_l|V̇_j|ψ_k⟩ = 0, so for ε_l ≠ ε_k

ψ̇_k = Σ_{l≠k} ψ_l ⟨φ_kl|V̇_j⟩/(ε_k − ε_l).

Insert this. Each unordered pair occurs twice, once with 2f_k/(ε_k − ε_l) and once with 2f_l/(ε_l − ε_k), and the sum is 2(f_k − f_l)/(ε_k − ε_l). Hence

ṅ_j = n_j + χ0 K ṅ_j, and so ṅ_j = (1 − χ0 K)⁻¹ n_j,

provided 1 − χ0 K is invertible. Since ∫φ_kl = 0, the relaxation density ṅ_j − n_j carries no net charge. For A = 1 − χ0 K, the identity A⁻¹ − 1 = A⁻¹(1 − A) gives ṅ_j − n_j = (1 − χ0 K)⁻¹ χ0 K n_j = χ K n_j. Therefore

H_ij = ½ ⟨n_i|K|n_j⟩ + ½ ⟨n_i|K χ K|n_j⟩,

and the two parts of K in the first term give H^H and H^xc.

**Second derivation: the energy to second order**

Change the occupations by δf and rotate the orbitals by an arbitrary real antisymmetric κ, which preserves orthonormality:

ψ'_k = ψ_k + Σ_l κ_lk ψ_l + ½ Σ_l (κ²)_lk ψ_l + O(κ³).

Expand E_H + E_xc about the reference density, as ∫V δn + ½⟨δn|K|δn⟩ + O(δn³). The linear piece joins the h term to form the reference Ĥ:

E' − E = Σ_k (f_k + δf_k)⟨ψ'_k|Ĥ|ψ'_k⟩ − Σ_k f_k ε_k + ½⟨δn|K|δn⟩.

In the eigenbasis of Ĥ the term linear in κ is 2κ_kk ε_k = 0. The quadratic terms are Σ_l κ_lk² ε_l and (κ²)_kk ε_k, and antisymmetry gives (κ²)_kk = −Σ_l κ_lk². Thus

⟨ψ'_k|Ĥ|ψ'_k⟩ = ε_k + Σ_l κ_lk² (ε_l − ε_k).

The first-order energy is Σ ε_k δf_k whatever κ is, which is Janak's theorem. No term δf·κ arises from Ĥ, because the linear term vanished. Pairing k with l, the second-order orbital cost is Σ_{k<l} κ_lk² (f_k − f_l)(ε_l − ε_k). The first-order density change, paired with κ_kl = −κ_lk, is

δn = n_f + Σ_{k<l} 2 (f_k − f_l) κ_lk φ_kl, n_f = Σ_j δf_j n_j.

Pairs with f_k = f_l drop out of both. For the remaining pairs p = (kl) set x_p = 2(f_k − f_l)κ_lk. The cost becomes ½ D_p x_p² with

D_p = (ε_l − ε_k)/[2(f_k − f_l)].

With M_pq = D_p δ_pq + ⟨φ_p|K|φ_q⟩ and b_p = ⟨φ_p|K|n_f⟩, the second-order energy is

E₂(x) = ½⟨n_f|K|n_f⟩ + b·x + ½ x·M·x.

At x = 0 the orbitals are frozen, so H^H + H^xc is the quadratic form of the frozen-orbital energy. Self-consistency is stationarity in x: M x = −b, and then b·x + ½x·M·x = −½ b·M⁻¹·b. Setting E₂ = Σ H_ij δf_i δf_j, with b^i_p = ⟨φ_p|K|n_i⟩,

H_ij = ½⟨n_i|K|n_j⟩ − ½ b^i·M⁻¹·b^j.

This equals the first result. Let Φ be the map x → Σ x_p φ_p, so that M = D + ΦᵀKΦ and, from the definition of D_p, χ0 = −Φ D⁻¹ Φᵀ. Define χ̃ = −Φ M⁻¹ Φᵀ, so that the relaxation term is ½⟨n_i|K χ̃ K|n_j⟩. Multiplying D = M − ΦᵀKΦ by D⁻¹ on the left and M⁻¹ on the right gives M⁻¹ = D⁻¹ − D⁻¹ ΦᵀKΦ M⁻¹. Between −Φ and Φᵀ this reads χ̃ = χ0 + χ0 K χ̃, whose solution is χ̃ = (1 − χ0 K)⁻¹ χ0 = χ.

M is symmetric, so H is. If M is positive definite, that is, if the reference minimizes E against rotations, then H^rel = −½ b·M⁻¹·b is negative semidefinite. Two conditions that can be checked suffice. The first is ordering: D_p > 0 for every coupled pair, meaning the lower state is the more occupied. Then M = D^½(1 + D^−½ ΦᵀKΦ D^−½)D^½. Because AB and BA share their nonzero eigenvalues, the bracket has the same eigenvalues different from 1 as 1 + ΦD⁻¹ΦᵀK = 1 − χ0 K. The second condition is therefore a positive spectrum of 1 − χ0 K. It must be checked, because f_xc is negative and K need not be positive.

**What each derivation assumes**

Both need an f-independent h and n_c and a twice differentiable E_H + E_xc. They differ in four places.

Existence. The first assumes that the self-consistent solution is differentiable in f and that 1 − χ0 K is invertible. The second needs M invertible, which gives a locally unique stationary x. When every D_p is nonzero the two conditions coincide, by the eigenvalue argument above.

Degeneracy with unequal occupations. If a coupled pair has ε_k = ε_l and f_k ≠ f_l, χ0 is infinite and the first derivation fails as written. The second has D_p = 0 and survives if M stays invertible through its K part.

Degeneracy with equal occupations. The first derivation needs ⟨φ_kl|V̇_j⟩ = 0 within the degenerate set, since otherwise the projected equation has no solution. In the second the pair drops out of E₂, but n_i, and so H, depend on which basis of the set carries the labels. In both the basis must be one that the induced potential leaves diagonal.

Sign. The first treats any stationary solution and gives no sign directly. The second gives the sign and shows how it can be lost. In a frozen-core atom the core density is static, so the core states enter the variational set with f = 0 although they lie below the valence states. Those pairs have D_p < 0. The formula for H holds, but the sign argument does not apply.

Differentiability can fail in the tail. For exchange, v_x = −(3n/π)^⅓ gives f_x = −⅓(3/π)^⅓ n^−⅔, and the PW92 correlation part stays within a constant multiple of this at low density. If f_i > 0, then n ≥ f_i n_i, the integrand is bounded by a constant times f_i^−⅔ n_i^⅓ n_j, and H^xc_ij converges. If f_i = 0, with n_i ~ exp(−2κ_i r) and n ~ exp(−2κ₀ r), the diagonal integrand behaves as exp(−4κ_i r + 4κ₀ r/3), which diverges for κ_i < κ₀/3. Since κ² = 2|ε|, an empty orbital bound by less than a ninth of the highest occupied level has no finite LDA hardness. For a full shell the derivative is the one taken from below, which the analytic continuation of the equations to larger f reproduces.

Two limits show the structure. With one occupied orbital, n_c = 0 and f → 0, χ0 is proportional to f, the Hartree term stays finite and the exchange term grows as f^−⅔. The relaxation term does not vanish: χ0K scales as f^⅓, so χ → χ0, but K enters twice, and H^rel grows as f^−⅔ · f · f^−⅔ = f^−⅓. If a single pair is coupled, H^rel_ij = −½ b^i b^j/(D + ⟨φ|K|φ⟩), a matrix of rank one.

**Spherical reference atom**

Let ψ = u_k(r) Y_lm/r, with the shell occupation f_k shared equally among the 2l+1 values of m. Consider axial changes only. Then m is conserved and products of coupled orbitals are real. Write |Y_lm|² = y_lm(μ)²/4π, μ = cos θ, with ½∫y² dμ = 1, and ⟨l'm|P_L|lm⟩ = ½∫ y_l'm P_L y_lm dμ.

Take a density ρ(r)P_L(μ)/(4πr²). Expanding 1/|r − r'| = Σ r_<^L/r_>^{L+1} P_L(cos γ) and using ∫P_L(cos γ)P_L(μ')dΩ' = 4πP_L(μ)/(2L+1), its potential is V(r)P_L(μ) with V = ∫K_L ρ dr' and

K_L(r,r') = r_<^L/[(2L+1) r_>^{L+1}] + f_xc(r) δ(r − r')/(4πr²).

Because ∫P_L² dΩ = 4π/(2L+1), pairing such a potential with a density ρ'P_L/(4πr²) gives ∫ρ'V dr/(2L+1), and different L do not mix.

For the response, let G_l'(ε_k) = Σ_n |u_nl'⟩⟨u_nl'|/(ε_k − ε_nl'), omitting the state k itself. The potential V P_L changes orbital (k,m) by Σ_l' (g_l'/r) Y_l'm ⟨l'm|P_L|lm⟩ with g_l' = G_l'(ε_k)(u_k V). The shell then contributes

δn = [2f_k/(2l+1)] Σ_{m,l'} u_k g_l' y_lm y_l'm ⟨l'm|P_L|lm⟩/(4πr²).

Its P_L component is δρ = (2L+1) r² ∫δn P_L dΩ, and ∫ y y' P_L dΩ/4π returns the same matrix element, so

χ0^L = 2 Σ_k f_k Σ_l' W(l,L,l') u_k G_l'(ε_k) u_k,

W(l,L,l') = [(2L+1)/(2l+1)] Σ_m ⟨l'm|P_L|lm⟩².

For L = 0, W = δ_ll'. For L = 2, note y_10² = 3μ² = 1 + 2P₂ and y_1,±1² = (3/2)(1 − μ²) = 1 − P₂, so y_1m² = 1 + a_m P₂ with a_0 = 2, a_±1 = −1. Then ⟨1m|P₂|1m⟩ = a_m/5 and W(p→p) = (5/3)(4 + 1 + 1)/25 = 2/5. With y_20 = √5 P₂, ⟨20|P₂|00⟩² = 1/5 and W(s→d) = 1. Closure over l' with Σ_m y_lm² = 2l+1 gives Σ_l' W = (2L+1)·½∫P_L² dμ = 1. P₂ times an l = 1 function contains l' = 1 and 3 alone, so W(p→f) = 3/5. P₂ is diagonal in m, which meets the condition on degenerate states and justifies omitting the state k from G.

Define for each channel

h^L_ij = ⟨u_i²|K_L (1 − χ0^L K_L)⁻¹|u_j²⟩/[2(2L+1)].

A change of shell occupation has the source u_j²/(4πr²), pure L = 0, so H_ij = h^0_ij. An electron added to p orbital m' has the source u_p²(1 + a_m' P₂)/(4πr²), and the eigenvalue of orbital m is probed with 1 + a_m P₂:

H_{pm,pm'} = h^0_pp + a_m a_m' h², H_{s,pm} = h^0_sp,

where h² stands for the L = 2 quantity h^{L=2}_pp. The labels m = ±1 denote the complex harmonics. A real p_x or p_y orbital is a rotated p_0 orbital, so its diagonal element is H_00, not H_11. The frozen parts follow from K₂. The Coulomb part is (1/10)(1/5)F² = F²/50, with the Slater integral F² = ∫∫u_p² u_p² r_<²/r_>³, and the xc part is H^xc_pp/5. Since Σ_m a_m = 0, the average over m' returns h^0_pp.

**What norm conservation fixes**

A semilocal pseudopotential is an f-independent h, so every formula carries over with pseudo-orbitals. Write 1/r_> = ∫ds/s² over s > r_>. The condition s > r_> means s > r and s > r', so the radial integrals factorize:

H^H_ij = ½ ∫₀^∞ Q_i(s) Q_j(s)/s² ds, Q_i(s) = ∫₀^s u_i² dr.

If u is reproduced outside r_c and the norm inside r_c is conserved, Q_i is reproduced for s ≥ r_c, and the error of H^H arises from s < r_c alone. It is confined but not removed. For L = 2, F² = 2∫u² r⁻³ q(r) dr with q(r) = ∫₀^r s²u² ds, and the norm condition does not fix q(r_c), so there is no such confinement. Nor does the condition fix H^xc, which depends on the density at which f_xc is evaluated, or H^rel, which depends on G_l'.

A core correction has a simple effect. Two pseudopotentials unscreened from the same screened potentials, with and without n_c, share orbitals, eigenvalues and χ0 and differ in K' − K = δf_xc δ(r − r'). Using K'(1 − χ0K')⁻¹ = (1 − K'χ0)⁻¹K',

K'(1 − χ0K')⁻¹ − K(1 − χ0K)⁻¹ = (1 − K'χ0)⁻¹[K'(1 − χ0K) − (1 − K'χ0)K](1 − χ0K)⁻¹.

The bracket is K' − K, and (1 − K'χ0)⁻¹ is the transpose of (1 − χ0K')⁻¹. Hence

H'_ij − H_ij = ½∫ ṅ'_i δf_xc ṅ_j d³r,

whereas the frozen term changes by ½∫n_i δf_xc n_j. The total feels δf_xc through the relaxed densities. For exchange, |f_x| falls as n_c is added, so the exchange part of δf_xc is positive.

**Silicon**

The example is Si 3s²3p² in spherical LDA (Slater exchange, PW92 correlation) on a finite-element radial grid of 131 points in a box of 16.0 Å, in four descriptions. AE is all-electron. FC keeps the nuclear potential and freezes the 1s, 2s, 2p density in both Hartree and xc terms. PS is a Kerker semilocal pseudopotential with r_c = 0.95 Å: inside r_c, u = r^{l+1}exp(p) with p = αr⁴ + βr³ + γr² + δ, the four constants fixed by continuity of u, u', u'' and by the norm, and the p potential is used for l ≥ 2. NLCC adds a Louie-Froyen-Cohen core, A sin(Br)/r inside 0.50 Å and the true core outside, holding 3.13 electrons. AE is the reference for errors. It omits relativity, spin polarization and everything beyond LDA, and is not experiment. All entries are in the numerical output.

All four give ε_3s = −10.8333 eV and ε_3p = −4.1718 eV, so they agree to first order in Δf. The AE matrix is

H_ss = 5.6874 − 0.3495 − 1.2682 = 4.0697 eV (0.14956 hartree)

H_sp = 4.9528 − 0.2766 − 1.0034 = 3.6728 eV (0.13497 hartree)

H_pp = 4.4346 − 0.2680 − 0.7977 = 3.3689 eV (0.12381 hartree)

h² = 0.08725 − 0.05359 − 0.00486 = 0.02880 eV (0.00106 hartree)

in the order Hartree, xc, relaxation. The xc part of h² is −0.2680/5 = −0.0536 eV, as derived. The m-resolved elements are H_00 = 3.3689 + 4(0.0288) = 3.4841 eV, H_01 = 3.3689 − 2(0.0288) = 3.3113 eV and H_11 = 3.3689 + 0.0288 = 3.3977 eV.

These formulas were tested for all four descriptions against separate self-consistent runs with steps of 0.02 electron: Janak's theorem, the slopes of eigenvalues and density, and the curvature of E along 3s, 3p and 3s→3p. H^xc was tested against differences of E_xc with frozen orbitals, and H^H against the enclosed-charge integral. The m-resolved formula was tested against an axially symmetric coupled-channel calculation with angular quadrature and steps of 0.015 electron in the m = 0 orbital. The finite differences match the totals in all printed digits. A finer grid of 168 points in an 18 Å box changes the AE matrix by 3×10⁻¹⁰ eV.

The smallest eigenvalue of 1 − χ0K is 0.938 for L = 0 and 0.91 for L = 2, positive as required. For AE, PS and NLCC the tests also confirm that χ0 has no positive eigenvalue and that the relaxation terms are negative definite. The FC relaxation entries come out negative too, which the theorem does not guarantee.

Relaxation removes 1.2682/(5.6874 − 0.3495) = 24% of the frozen H_ss, and 0.00486/(0.08725 − 0.05359) = 14% of the frozen h². The L = 0 relaxation matrix is close to rank one: 1.2682 × 0.7977 = 1.0116 eV² against 1.0034² = 1.0068 eV². Since H^rel = −½ b·M⁻¹·b, the ratio of these two numbers, 0.995, is the squared cosine, in the metric M, between the deformations x = −M⁻¹b driven by a 3s and by a 3p electron. The two therefore drive nearly the same deformation. This does not mean that a single orbital pair dominates. Separately, the ss, sp and pp elements of each part are of similar size, so they largely cancel in a neutral transfer. For the neutral transfer Δf = (−1, +1) the form H_ss − 2H_sp + H_pp has a Hartree part 5.6874 − 9.9056 + 4.4346 = 0.2164 eV, which is ½∫(Q_p − Q_s)²/s² ds and so positive, an xc part −0.0643 eV and a relaxation part −0.0591 eV. The total, 0.093 eV, is about 2% of H_ss.

Core relaxation, AE − FC, is −0.0018, −0.0006 and −0.0002 eV for ss, sp and pp, under 0.05% of the AE elements, and −0.00028 eV, or 1%, for h².

The pseudopotential errors relative to AE are small because larger parts cancel. For H_ss, in the same order,

PS − AE = −0.0217 − 0.0545 + 0.0681 = −0.0081 eV

NLCC − AE = −0.0217 − 0.0024 + 0.0225 = −0.0016 eV

(−0.0017 eV before rounding of the parts). These are 0.2% and 0.04% of H_ss. The Hartree error −0.0217 eV is the integral over s < r_c, and the test confirms that the region outside adds nothing within its tolerance. The core correction lowers |H^xc| in all three elements, also a tested statement, and brings H^xc_ss from −0.4040 to −0.3519 eV against the AE value −0.3495 eV. Yet the total moves by 0.0064 eV (before rounding of the totals) while the frozen term moves by 0.0521 eV. By the identity above, the product of relaxed densities weighted with δf_xc is 0.0064/0.0521 = 12% of the product of frozen ones. The frozen terms alone would misjudge this pseudopotential: PS is off by −0.0762 eV in the frozen H_ss, nine times its total error.

The core correction does not improve everything. For h²,

PS − AE = +0.00180 − 0.00331 + 0.00101 = −0.0005 eV

NLCC − AE = +0.00180 − 0.00045 + 0.00041 = +0.0018 eV.

The xc and relaxation parts are better with the core correction, but the total is worse, 6% of the AE h² against 2%. In PS the xc error offsets the Hartree error of +0.00180 eV; NLCC removes most of the offset and leaves the Hartree error, which norm conservation does not control for L = 2. The relaxation part of h² also involves the d and f channels, where the p potential was a choice.

The last question is how far the quadratic form reaches. For the promotion 3s²3p² → 3s¹3p³ the linear term is 10.8333 − 4.1718 = 6.6615 eV. AE gives 6.6615 + 0.0931 = 6.7546 eV against the self-consistent 6.7503 eV. The self-consistent errors relative to AE are −0.0037 eV (PS), +0.0018 eV (NLCC) and +0.0008 eV (FC). The hardness differences predict 0.0895 − 0.0931 = −0.0036, +0.0015 and +0.0008 eV. Here the matrix accounts for most of each transferability error, because the higher-order remainder (6.7503 − 6.7546 = −0.0043 eV for AE) is nearly the same in all four descriptions.

For removal of one 3p electron, AE gives 4.1718 + 3.3689 = 7.5407 eV against the self-consistent 7.8335 eV. The remainder of 0.293 eV is 8% of the nonlinear part, 7.8335 − 4.1718 = 3.6617 eV. The self-consistent errors relative to AE are −0.0043 eV (PS), −0.0029 eV (NLCC) and +0.0012 eV (FC), while the differences in H_pp predict −0.0015, −0.0012 and +0.0002 eV. The signs and the ranking agree, but the second-order estimate recovers less than half of each error. Since the linear terms coincide, the rest comes from third and higher occupation derivatives, which the hardness matrix at the reference configuration does not contain.

Table of computed values

```
Si Z=14, 3s2 3p2, LDA (Slater+PW92); grid 131 points, box 16.0 A
rc = 0.95 A, core-correction radius r0 = 0.50 A, model core charge = 3.1277 e
L=2 weights s->d, p->p, p->f: 1.000 0.400 0.600
charge inside rc: 3s 0.3657 e, 3p 0.2040 e (nodes with r < rc)
difference steps: 0.02 e (spherical), 0.015 e (axial)
columns below: H_ss  H_sp  H_pp  h2, all in eV
AE: eps_3s = -10.8333 eV, eps_3p = -4.1718 eV, min eig(1-chi0 K): L=0 0.938, L=2 0.911
  AE   Hartree        5.6874    4.9528    4.4346   0.08725
  AE   xc            -0.3495   -0.2766   -0.2680  -0.05359
  AE   relaxation    -1.2682   -1.0034   -0.7977  -0.00486
  AE   total          4.0697    3.6728    3.3689   0.02880
  AE   finite diff    4.0697    3.6728    3.3689   0.02880
  AE   H_00, H_01, H_11 = 3.4841 3.3113 3.3977 eV
FC: eps_3s = -10.8333 eV, eps_3p = -4.1718 eV, min eig(1-chi0 K): L=0 0.938, L=2 0.911
  FC   Hartree        5.6874    4.9528    4.4346   0.08725
  FC   xc            -0.3495   -0.2766   -0.2680  -0.05359
  FC   relaxation    -1.2663   -1.0028   -0.7975  -0.00458
  FC   total          4.0715    3.6734    3.3691   0.02908
  FC   finite diff    4.0715    3.6734    3.3691   0.02908
  FC   H_00, H_01, H_11 = 3.4855 3.3110 3.3982 eV
PS: eps_3s = -10.8333 eV, eps_3p = -4.1718 eV, min eig(1-chi0 K): L=0 0.938, L=2 0.911
  PS   Hartree        5.6657    4.9360    4.4218   0.08905
  PS   xc            -0.4040   -0.3067   -0.2845  -0.05690
  PS   relaxation    -1.2001   -0.9595   -0.7700  -0.00385
  PS   total          4.0617    3.6697    3.3674   0.02830
  PS   finite diff    4.0617    3.6697    3.3674   0.02830
  PS   H_00, H_01, H_11 = 3.4806 3.3108 3.3957 eV
NLCC: eps_3s = -10.8333 eV, eps_3p = -4.1718 eV, min eig(1-chi0 K): L=0 0.938, L=2 0.912
  NLCC Hartree        5.6657    4.9360    4.4218   0.08905
  NLCC xc            -0.3519   -0.2796   -0.2702  -0.05404
  NLCC relaxation    -1.2457   -0.9858   -0.7839  -0.00445
  NLCC total          4.0680    3.6705    3.3677   0.03055
  NLCC finite diff    4.0680    3.6705    3.3677   0.03055
  NLCC H_00, H_01, H_11 = 3.4899 3.3066 3.3982 eV
Hartree PS-AE from r<rc (ss sp pp): -0.0217 -0.0168 -0.0128 eV
core relaxation AE-FC (ss sp pp h2): -0.0018 -0.0006 -0.0002 -0.00028 eV
total PS-AE (ss sp pp h2): -0.0081 -0.0030 -0.0015 -0.00049 eV
total NLCC-AE (ss sp pp h2): -0.0017 -0.0022 -0.0012 0.00176 eV
total PS-FC (ss sp pp h2): -0.0099 -0.0037 -0.0018 -0.00077 eV
total NLCC-FC (ss sp pp h2): -0.0035 -0.0029 -0.0015 0.00148 eV
AE total (ss sp pp h2): 0.149559 0.134972 0.123805 0.001058 hartree
3s->3p promotion AE  : linear 6.6615, df.H.df 0.0931, sum 6.7546, SCF 6.7503 eV
3s->3p promotion FC  : linear 6.6615, df.H.df 0.0939, sum 6.7554, SCF 6.7511 eV
3s->3p promotion PS  : linear 6.6615, df.H.df 0.0895, sum 6.7511, SCF 6.7466 eV
3s->3p promotion NLCC: linear 6.6615, df.H.df 0.0946, sum 6.7562, SCF 6.7521 eV
3p ionization AE  : linear 4.1718, df.H.df 3.3689, sum 7.5407, SCF 7.8335 eV
3p ionization FC  : linear 4.1718, df.H.df 3.3691, sum 7.5409, SCF 7.8347 eV
3p ionization PS  : linear 4.1718, df.H.df 3.3674, sum 7.5392, SCF 7.8292 eV
3p ionization NLCC: linear 4.1718, df.H.df 3.3677, sum 7.5394, SCF 7.8306 eV
AE total energy -7842.151 eV; finer grid (168 points, 18 A) changes H by 2.7e-10 eV
```
